# Can contact resistance make a transistor's extracted mobility too high?: verification in Python

```python
"""
Result under test: a transistor with constant mobility mu and gate-dependent
contact resistance Rc has, in the linear regime, an apparent mobility
    mu_app/mu = (1 + s r)/(1 + r)^2,   mu_app = L gm/(W C VD),
which exceeds 1 if and only if s > 2 + r.
u  : mean channel overdrive VG - VT - VD/2 (magnitudes, p-channel device)
r  : Rc/Rch with Rch = L/(W C mu u);   s : -d ln Rc/d ln u
Internal units: cm, V, A, ohm, F, s.
The current is found by integrating the channel equation and shooting for VD;
the transconductance is a numerical derivative of that current.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# ---------------- model parameters ----------------
MU = 1.0
WIDTH = 0.1
LENGTH = 50e-4
OXIDE = 300e-7
EPS_OXIDE = 3.9
CAP = EPS_OXIDE * const.epsilon_0 / 100 / OXIDE
VT = 0.0
VD = 0.1
V_FOLD = 3.0
R0 = 4.0e7 / WIDTH
R_FLOOR = 1.0e3 / WIDTH
TEMP = 300.0
KB_EV = const.k / const.e
V_THERMAL = KB_EV * TEMP


def contact_resistance(u):
    return R_FLOOR + R0 * np.exp(-u / V_FOLD)


def steepness(u):
    falling = R0 * np.exp(-u / V_FOLD)
    return u / V_FOLD * falling / (falling + R_FLOOR)


def resistance_ratio(u, length=LENGTH):
    return contact_resistance(u) * WIDTH * CAP * MU * u / length


def ratio_formula(u, length=LENGTH):
    r, s = resistance_ratio(u, length), steepness(u)
    return (1 + s * r) / (1 + r) ** 2


# ---------------- direct device simulation ----------------
def contact_drops(current, rc, kind):
    """Voltage lost at the source and at the drain contact."""
    if kind == "equal":
        return current * rc / 2, current * rc / 2
    if kind == "source":
        return current * rc, 0.0
    j = current * rc / (2 * V_THERMAL)      # current over saturation current
    return -V_THERMAL * np.log1p(-j), V_THERMAL * np.log1p(j)


def simulated_current(u, length=LENGTH, rc_of_u=contact_resistance,
                      kind="equal"):
    overdrive_source = u + VD / 2           # VG - VT
    rc = rc_of_u(u)
    ideal = WIDTH * CAP * MU * u * VD / length
    if kind == "schottky":
        top = min(ideal, 2 * V_THERMAL / rc * (1 - 1e-9))
    else:
        top = min(ideal, VD / rc)
    steps = 8
    dx = length / steps

    def mismatch(fraction):
        current = fraction * top
        drop_s, drop_d = contact_drops(current, rc, kind)
        g = current / (WIDTH * CAP * MU)
        v = drop_s
        for _ in range(steps):              # Runge-Kutta along the channel
            k1 = g / (overdrive_source - v)
            k2 = g / (overdrive_source - v - dx * k1 / 2)
            k3 = g / (overdrive_source - v - dx * k2 / 2)
            k4 = g / (overdrive_source - v - dx * k3)
            v += dx * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        return v + drop_d - VD

    return top * brentq(mismatch, 0.0, 1.0, xtol=1e-15, rtol=1e-14)


def simulated_gm(u, h=0.01, **options):
    return (simulated_current(u + h, **options)
            - simulated_current(u - h, **options)) / (2 * h)


def simulated_ratio(u, length=LENGTH, **options):
    gm = simulated_gm(u, length=length, **options)
    return gm * length / (WIDTH * CAP * VD) / MU


def simulated_peak(**options):
    grid = np.arange(4.0, 40.5, 1.0)
    values = [simulated_ratio(u, **options) for u in grid]
    best = grid[int(np.argmax(values))]
    res = minimize_scalar(lambda u: -simulated_ratio(u, **options),
                          bounds=(best - 1, best + 1), method="bounded",
                          options={"xatol": 1e-4})
    return res.x, -res.fun


# ---------------- tests of the ratio and of the criterion ----------------
for u in (5.0, 12.0, 20.0, 25.0, 33.0, 39.0):
    assert abs(simulated_ratio(u) / ratio_formula(u) - 1) < 1e-4

u_peak, peak = simulated_peak()
r_peak, s_peak = resistance_ratio(u_peak), steepness(u_peak)
assert peak > 1
u_low = brentq(lambda u: simulated_ratio(u) - 1, 10.0, u_peak)
u_high = brentq(lambda u: simulated_ratio(u) - 1, u_peak, 40.0)
for u in (u_low, u_high):
    assert abs(steepness(u) - 2 - resistance_ratio(u)) < 2e-3

# Power-law contacts: exponents 0, 1.5 and 2 never overestimate, 4 does.
k_channel = WIDTH * CAP * MU / LENGTH


def power_contact(p):
    amplitude = 0.5 * 20.0 ** (p - 1) / k_channel
    return lambda u: amplitude * u ** (-p)


power_max = {}
for p in (0.0, 1.5, 2.0):
    power_max[p] = max(simulated_ratio(u, rc_of_u=power_contact(p))
                       for u in np.arange(2.0, 40.5, 2.0))
    assert power_max[p] < 1
u_power, power_max[4.0] = simulated_peak(rc_of_u=power_contact(4.0))
r_power = power_contact(4.0)(u_power) * k_channel * u_power
assert abs(power_max[4.0] - 4.0 ** 2 / (4 * (4.0 - 1))) < 1e-4
assert abs(r_power - (4.0 - 2) / 4.0) < 5e-3

# Average apparent mobility from threshold equals mu/(1+r), below mu.
for u in (10.0, u_peak, 38.0):
    average = quad(ratio_formula, 0, u, limit=200)[0] / u
    from_current = simulated_current(u) / (k_channel * u * VD)
    assert abs(average - from_current) < 1e-6
    assert abs(from_current - 1 / (1 + resistance_ratio(u))) < 1e-6
    assert from_current < 1

# Tangent intercept, measured as an overdrive.
i_peak = simulated_current(u_peak)
i_ideal = k_channel * u_peak * VD
intercept = u_peak - i_peak / simulated_gm(u_peak)
expected = u_peak * r_peak * (s_peak - 1) / (1 + s_peak * r_peak)
assert abs(intercept - expected) < 1e-2
assert i_peak < i_ideal

# Straight-line fit to the transfer curve around the steepest point.
half_window = 3.0
fit_u = np.linspace(u_peak - half_window, u_peak + half_window, 13)
fit_i = np.array([simulated_current(u) for u in fit_u])
slope, offset = np.polyfit(fit_u, fit_i, 1)
residual = fit_i - (slope * fit_u + offset)
r_squared = 1 - np.sum(residual ** 2) / np.sum((fit_i - fit_i.mean()) ** 2)
mu_fit = slope * LENGTH / (WIDTH * CAP * VD)
fit_threshold = -offset / slope + VD / 2 + VT
assert mu_fit > MU

# Mobility from several channel lengths, without using the threshold.
lengths = np.array([50e-4, 100e-4, 200e-4, 400e-4])


def length_fit(u):
    total = [VD / simulated_current(u, length=x) for x in lengths]
    return np.polyfit(lengths, total, 1)


gate_a, gate_b = u_peak, u_peak + 5.0
fit_a, fit_b = length_fit(gate_a), length_fit(gate_b)
mu_lengths = (1 / fit_b[0] - 1 / fit_a[0]) / (gate_b - gate_a) / (WIDTH * CAP)
assert abs(mu_lengths / MU - 1) < 1e-5
assert abs(fit_a[1] / contact_resistance(gate_a) - 1) < 1e-4

# Long-channel limit of the error at fixed gate voltage.
very_long = 10.0
excess = (simulated_ratio(u_peak, length=very_long) - 1) \
    / resistance_ratio(u_peak, very_long)
assert abs(excess - (s_peak - 2)) < 0.02

length_table = []
for x in (20e-4, 50e-4, 200e-4, 1000e-4):
    place, height = simulated_peak(length=x)
    length_table.append((x, simulated_ratio(u_peak, length=x), place, height))
assert all(a[2] > b[2] for a, b in zip(length_table, length_table[1:]))

# ---------------- sizes of neglected effects ----------------
u_schottky, peak_schottky = simulated_peak(kind="schottky")
u_source, peak_source = simulated_peak(kind="source")
BARRIER = 0.4                               # eV at threshold, assumed
lowering_per_volt = V_THERMAL / V_FOLD      # eV per volt of gate


def contact_at(temperature):
    shift = BARRIER / KB_EV * (1 / temperature - 1 / TEMP)
    fold = KB_EV * temperature / lowering_per_volt
    return lambda u: R_FLOOR + R0 * np.exp(shift - u / fold)


u_cold, peak_cold = simulated_peak(rc_of_u=contact_at(280.0))
u_hot, peak_hot = simulated_peak(rc_of_u=contact_at(320.0))
assert min(peak_schottky, peak_source, peak_cold, peak_hot) > 1

sheet_density = CAP * u_peak / const.e
band_density = const.m_e * const.k * TEMP / (np.pi * const.hbar ** 2) / 1e4
GATE_MAX = 40.0
oxide_field = GATE_MAX / OXIDE / 1e6
BREAKDOWN = 10.0                            # MV/cm, rough value for SiO2
assert oxide_field < BREAKDOWN and sheet_density < band_density

# ---------------- printed results ----------------
to_gate = VT + VD / 2
print(f"true mobility = {MU:.2f} cm2/Vs; VT = {VT:.1f} V; VD = {VD:.2f} V")
print(f"W = {WIDTH*1e4:.0f} um; L = {LENGTH*1e4:.0f} um; T = {TEMP:.0f} K")
print(f"oxide = {OXIDE*1e7:.0f} nm, relative permittivity {EPS_OXIDE:.1f}")
print(f"gate capacitance C = {CAP*1e9:.2f} nF/cm2")
print(f"R0*W = {R0*WIDTH/1e6:.0f} Mohm cm; V_s = {V_FOLD:.1f} V")
print(f"R_floor*W = {R_FLOOR*WIDTH/1e3:.1f} kohm cm")
print("columns: u (V), I (nA), Rc*W (kohm cm), r, s, mu_app (cm2/Vs)")
for u in (5.0, 10.0, 15.0, 20.0, 25.0, 30.0, 35.0, 40.0):
    print(f"{u:5.1f} {simulated_current(u)*1e9:9.3f} "
          f"{contact_resistance(u)*WIDTH/1e3:10.2f} "
          f"{resistance_ratio(u):8.3f} {steepness(u):6.3f} "
          f"{simulated_ratio(u)*MU:7.4f}")
print(f"mu_app = mu, lower crossing: u = {u_low:.2f} V, "
      f"r = {resistance_ratio(u_low):.3f}, s = {steepness(u_low):.3f}")
print(f"mu_app = mu, upper crossing: u = {u_high:.2f} V, "
      f"r = {resistance_ratio(u_high):.3f}, s = {steepness(u_high):.3f}")
print(f"peak: u = {u_peak:.2f} V, VG = {u_peak+to_gate:.2f} V")
print(f"peak apparent mobility = {peak*MU:.3f} cm2/Vs")
print(f"peak: r = {r_peak:.3f}, s = {s_peak:.3f}")
print(f"peak: Rch = {1/(k_channel*u_peak)/1e3:.1f} kohm, "
      f"Rc = {contact_resistance(u_peak)/1e3:.1f} kohm")
print(f"peak: current = {i_peak*1e9:.1f} nA")
print(f"same gate, perfect contacts: current = {i_ideal*1e9:.1f} nA")
print(f"peak: gm = {simulated_gm(u_peak)*1e9:.2f} nS")
print(f"perfect contacts: gm = {k_channel*VD*1e9:.2f} nS")
print(f"mean mu_app from threshold to peak = {MU*i_peak/i_ideal:.3f} cm2/Vs")
print(f"tangent threshold at peak = {intercept+to_gate:.2f} V")
print(f"line fit, half-window {half_window:.1f} V: mobility = "
      f"{mu_fit:.3f} cm2/Vs")
print(f"line fit: R^2 = {r_squared:.5f}, threshold = {fit_threshold:.2f} V")
for p, value in power_max.items():
    print(f"Rc ~ u^-{p:.1f}: largest mu_app/mu found = {value:.4f}")
print(f"Rc ~ u^-4: r at that maximum = {r_power:.3f}")
print(f"mobility from four lengths = {mu_lengths:.4f} cm2/Vs")
print(f"lengths used (um): {', '.join(f'{x*1e4:.0f}' for x in lengths)}")
print(f"gates used: u = {gate_a:.2f} V and {gate_b:.2f} V")
print("columns: L (um), mu_app/mu at fixed u, peak u (V), peak mu_app/mu")
for x, fixed, place, height in length_table:
    print(f"{x*1e4:6.0f} {fixed:8.4f} {place:7.2f} {height:8.4f}")
print(f"Schottky pair: peak mu_app/mu = {peak_schottky:.3f} "
      f"at u = {u_schottky:.2f} V")
print(f"all Rc at source: peak mu_app/mu = {peak_source:.3f} "
      f"at u = {u_source:.2f} V")
print(f"280 K: peak mu_app/mu = {peak_cold:.3f} at u = {u_cold:.2f} V")
print(f"320 K: peak mu_app/mu = {peak_hot:.3f} at u = {u_hot:.2f} V")
print(f"assumed barrier at threshold = {BARRIER:.2f} eV")
print(f"barrier lowering = {lowering_per_volt*1e3:.2f} meV per V of gate")
print(f"barrier lowering at peak = {lowering_per_volt*u_peak:.3f} eV")
print(f"oxide field at {GATE_MAX:.0f} V = {oxide_field:.2f} MV/cm "
      f"(rough breakdown {BREAKDOWN:.0f} MV/cm)")
print(f"hole density at peak = {sheet_density:.2e} cm^-2")
print(f"2D band density, free mass = {band_density:.2e} cm^-2")
print("all good")
```

Output:

```
true mobility = 1.00 cm2/Vs; VT = 0.0 V; VD = 0.10 V
W = 1000 um; L = 50 um; T = 300 K
oxide = 300 nm, relative permittivity 3.9
gate capacitance C = 11.51 nF/cm2
R0*W = 40 Mohm cm; V_s = 3.0 V
R_floor*W = 1.0 kohm cm
columns: u (V), I (nA), Rc*W (kohm cm), r, s, mu_app (cm2/Vs)
  5.0     1.308    7556.02   86.973  1.666  0.0189
 10.0     6.796    1427.96   32.873  3.331  0.0963
 15.0    33.392     270.52    9.341  4.982  0.4445
 20.0   135.824      51.91    2.390  6.538  1.4468
 25.0   357.267      10.61    0.611  7.548  2.1623
 30.0   578.182       2.82    0.194  6.449  1.5799
 35.0   727.057       1.34    0.108  2.980  1.0768
 40.0   838.611       1.06    0.098  0.811  0.8954
mu_app = mu, lower crossing: u = 18.15 V, r = 3.986, s = 5.986
mu_app = mu, upper crossing: u = 36.49 V, r = 0.102, s = 2.102
peak: u = 24.70 V, VG = 24.75 V
peak apparent mobility = 2.165 cm2/Vs
peak: r = 0.660, s = 7.526
peak: Rch = 175.8 kohm, Rc = 116.1 kohm
peak: current = 342.5 nA
same gate, perfect contacts: current = 568.7 nA
peak: gm = 49.85 nS
perfect contacts: gm = 23.02 nS
mean mu_app from threshold to peak = 0.602 cm2/Vs
tangent threshold at peak = 17.88 V
line fit, half-window 3.0 V: mobility = 2.095 cm2/Vs
line fit: R^2 = 0.99980, threshold = 17.65 V
Rc ~ u^-0.0: largest mu_app/mu found = 0.9070
Rc ~ u^-1.5: largest mu_app/mu found = 0.8353
Rc ~ u^-2.0: largest mu_app/mu found = 0.9600
Rc ~ u^-4.0: largest mu_app/mu found = 1.3333
Rc ~ u^-4: r at that maximum = 0.500
mobility from four lengths = 1.0000 cm2/Vs
lengths used (um): 50, 100, 200, 400
gates used: u = 24.70 V and 29.70 V
columns: L (um), mu_app/mu at fixed u, peak u (V), peak mu_app/mu
    20   1.9103   27.11   2.1390
    50   2.1654   24.70   2.1654
   200   1.6519   20.73   1.9374
  1000   1.1699   16.25   1.5730
Schottky pair: peak mu_app/mu = 2.578 at u = 24.61 V
all Rc at source: peak mu_app/mu = 2.165 at u = 24.71 V
280 K: peak mu_app/mu = 2.414 at u = 26.07 V
320 K: peak mu_app/mu = 1.951 at u = 23.39 V
assumed barrier at threshold = 0.40 eV
barrier lowering = 8.62 meV per V of gate
barrier lowering at peak = 0.213 eV
oxide field at 40 V = 1.33 MV/cm (rough breakdown 10 MV/cm)
hole density at peak = 1.77e+12 cm^-2
2D band density, free mass = 1.08e+13 cm^-2
all good
```
